# Electromigration Bias as the Work of the Force Along the Hop: a program that tests the result

```python
"""Electromigration bias of an atom hopping between equivalent sites.

Result under test: (forward rate)/(backward rate) = exp(W/kT), where
W = e E * integral of Z(x) dx from one site to the next, and the drift is
v = D W/(a kT) at small field.  Z(x) is the effective charge number (direct
plus wind), E the field, a the site spacing, D the hopping diffusivity.
Reduced units in the solvers: length a, energy kT, local diffusivity 1.
The reduced field is e E a/kT.  Sites lie at integer x, saddles halfway.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

TWO_PI = 2.0 * np.pi

# Chosen model parameters
spacing = 0.25e-9          # m
barrier_ev = 0.5           # eV
temperature = 500.0        # K
resistivity = 5.0e-8       # ohm m
current_density = 1.0e10   # A/m^2
local_diffusivity = 1.0e-8  # m^2/s
direct_charge = 1.0
wind_mean, wind_cos1, wind_cos2 = -11.0, 6.0, 1.0

kt_ev = const.k * temperature / const.e
barrier = barrier_ev / kt_ev
field = resistivity * current_density
reduced_field = field * spacing / kt_ev


def make_charge(mean, cos1, cos2, sin1=0.0):
    """Periodic effective charge number as a function of x/a."""
    return lambda x: (mean + cos1 * np.cos(TWO_PI * x)
                      + cos2 * np.cos(2 * TWO_PI * x)
                      + sin1 * np.sin(TWO_PI * x))


def site_potential(x):
    return -0.5 * barrier * np.cos(TWO_PI * x)


def potential_slope(x):
    return np.pi * barrier * np.sin(TWO_PI * x)


def path_mean(function):
    return quad(function, 0.0, 1.0, epsabs=1e-11)[0]


def hop_statistics(charge, strength, mod_cos=0.0, mod_sin=0.0, n=2000):
    """Exit from (-1, 1) starting at 0, from the local forces only.

    Returns log(P_right/P_left) and the mean exit time.  The local
    diffusivity is 1 + mod_cos*cos(2 pi x) + mod_sin*sin(2 pi x).
    """
    h = 1.0 / n
    x = np.linspace(-1.0, 1.0, 2 * n + 1)[1:-1]
    diff = 1 + mod_cos * np.cos(TWO_PI * x) + mod_sin * np.sin(TWO_PI * x)
    diff_slope = TWO_PI * (mod_sin * np.cos(TWO_PI * x)
                           - mod_cos * np.sin(TWO_PI * x))
    drift = diff_slope + diff * (strength * charge(x) - potential_slope(x))
    upper = diff / h**2 + drift / (2 * h)
    lower = diff / h**2 - drift / (2 * h)
    bands = np.zeros((3, x.size))
    bands[0, 1:] = upper[:-1]
    bands[1] = -(upper + lower)
    bands[2, :-1] = lower[1:]
    rhs = np.zeros((x.size, 2))
    rhs[-1, 0] = -upper[-1]
    rhs[:, 1] = -1.0
    solution = solve_banded((1, 1), bands, rhs)
    p_right, exit_time = solution[n - 1]
    return np.log(p_right / (1.0 - p_right)), exit_time


def stationary_drift(charge, strength, n=101):
    """Drift and density from the stationary Fokker-Planck equation."""
    x = np.arange(n) / n
    k = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(k == 0, 1, k)
    derivative = np.where(k == 0, 0.0,
                          np.pi * (-1.0) ** np.abs(k)
                          / np.sin(np.pi * safe / n))
    matrix = np.zeros((n + 1, n + 1))
    force = strength * charge(x) - potential_slope(x)
    matrix[:n, :n] = np.diag(force) - derivative
    matrix[:n, n] = -1.0
    matrix[n, :n] = 1.0 / n
    rhs = np.zeros(n + 1)
    rhs[n] = 1.0
    solution = np.linalg.solve(matrix, rhs)
    return solution[n], x, solution[:n]


# Charges of the worked example
example = make_charge(direct_charge + wind_mean, wind_cos1, wind_cos2)
z_path = path_mean(example)
z_site, z_saddle = example(0.0), example(0.5)
boltz_norm = path_mean(lambda x: np.exp(-site_potential(x)))
inverse_norm = path_mean(lambda x: np.exp(site_potential(x)))
z_time = path_mean(
    lambda x: example(x) * np.exp(-site_potential(x))) / boltz_norm

# Hop bias at a strong test field, where it is large enough to resolve
strong = 0.05
cases = [
    ("example charge", example, 0.0, 0.0),
    ("site force, zero path mean", make_charge(0.0, 6.0, 1.0), 0.0, 0.0),
    ("no site force, path mean -10", make_charge(-10.0, 9.0, 1.0), 0.0, 0.0),
    ("asymmetric, varying diffusivity",
     make_charge(-10.0, 6.0, 1.0, 4.0), 0.4, 0.3),
]
bias_rows = []
for label, charge, mod_cos, mod_sin in cases:
    log_ratio, _ = hop_statistics(charge, strong, mod_cos, mod_sin)
    predicted = strong * path_mean(charge)
    # tolerance covers the second-order finite-difference error
    assert abs(log_ratio - predicted) < 5e-4, (label, log_ratio, predicted)
    bias_rows.append((label, log_ratio, predicted, strong * charge(0.0)))

# Hop picture against the independent stationary drift, strong field
log_ratio, strong_time = hop_statistics(example, strong)
drift_hops = np.tanh(0.5 * log_ratio) / strong_time
drift_strong, _, _ = stationary_drift(example, strong)
assert abs(drift_hops / drift_strong - 1) < 3e-3

# Zero-field diffusivity: hop time against the two-average formula
_, zero_time = hop_statistics(example, 0.0)
diff_hops = 0.5 / zero_time
diff_formula = 1.0 / (boltz_norm * inverse_norm)
assert abs(diff_hops / diff_formula - 1) < 3e-3

# Linear response and the mean-force balance at a weak field
weak = 1.0e-3
drift_weak, grid, density = stationary_drift(example, weak)
z_from_drift = drift_weak / (diff_formula * weak)
assert abs(z_from_drift / z_path - 1) < 1e-3
mean_em_force = np.mean(density * example(grid))
mean_restoring = np.mean(-density * potential_slope(grid)) / weak
assert abs(mean_em_force / z_time - 1) < 1e-2
assert abs((mean_em_force + mean_restoring) * weak - drift_weak) < 1e-9
assert abs(mean_restoring) > 0.9 * abs(mean_em_force)

# Two dimensions: curved valley y = Y(x), force along x growing with y.
# Such a force has a curl, hence no potential.
valley_height, force_gradient, barrier_2d = 0.2, 5.0, 6.0


def valley(x):
    return 0.5 * valley_height * (1.0 - np.cos(TWO_PI * x))


def drift_2d(width, gradient, strength=0.05, nx=80):
    """Drift along x from the stationary state of a master equation."""
    hx, hy = 1.0 / nx, width / 4.0
    x = np.arange(nx) * hx
    y = np.arange(-5.5 * width, valley_height + 5.5 * width, hy)
    energy = (-0.5 * barrier_2d * np.cos(TWO_PI * x)[:, None]
              + (y[None, :] - valley(x)[:, None])**2 / (2 * width**2))
    work = strength * (1.0 + gradient * y)[None, :] * hx
    half_x = 0.5 * (work - np.roll(energy, -1, axis=0) + energy)
    half_y = 0.5 * (energy[:, :-1] - energy[:, 1:])
    right, left = np.exp(half_x) / hx**2, np.exp(-half_x) / hx**2
    up, down = np.exp(half_y) / hy**2, np.exp(-half_y) / hy**2
    index = np.arange(energy.size).reshape(energy.shape)
    next_x = np.roll(index, -1, axis=0)
    low, high = index[:, :-1], index[:, 1:]
    source = np.concatenate([a.ravel() for a in (index, next_x, low, high)])
    target = np.concatenate([a.ravel() for a in (next_x, index, high, low)])
    rate = np.concatenate([a.ravel() for a in (right, left, up, down)])
    size = energy.size
    loss = np.bincount(source, weights=rate, minlength=size)
    generator = (coo_matrix((rate, (target, source)), shape=(size, size))
                 - diags(loss)).tocsc()
    reference = int(np.argmin(energy))
    keep = np.delete(np.arange(size), reference)
    reduced = generator[keep][:, keep].tocsc()
    inflow = generator[keep][:, [reference]].toarray().ravel()
    prob = np.ones(size)
    prob[keep] = spsolve(reduced, -inflow)
    prob = prob.reshape(energy.shape)
    flow = prob * right - np.roll(prob, -1, axis=0) * left
    return flow.sum() * hx / prob.sum()


curved_mean = path_mean(lambda x: 1.0 + force_gradient * valley(x))
chord_mean = path_mean(lambda x: 1.0 + force_gradient * valley(0.0))
widths = (0.08, 0.04)
measured_2d = [drift_2d(w, force_gradient) / drift_2d(w, 0.0)
               for w in widths]
errors_2d = [abs(m - curved_mean) for m in measured_2d]
# remaining error comes from the finite width of the valley
assert errors_2d[1] < 0.05 * curved_mean
assert errors_2d[1] < 0.5 * errors_2d[0]
assert abs(measured_2d[1] - chord_mean) > 5 * errors_2d[1]

# Worked example in laboratory units
work_ev = z_path * field * spacing
bias = work_ev / kt_ev
diffusivity = local_diffusivity * diff_formula
hop_time = spacing**2 / (2 * diffusivity)
drift_path = diffusivity * bias / spacing
drift_site = diffusivity * z_site * reduced_field / spacing

print(f"site spacing a = {spacing * 1e9:.2f} nm")
print(f"barrier = {barrier_ev:.2f} eV, temperature = {temperature:.0f} K")
print(f"kT = {kt_ev:.6f} eV, barrier/kT = {barrier:.3f}")
print(f"resistivity = {resistivity:.1e} ohm m")
print(f"current density = {current_density:.1e} A/m^2")
print(f"field E = {field:.1f} V/m")
print(f"local diffusivity = {local_diffusivity:.1e} m^2/s")
print(f"direct charge number = {direct_charge:+.2f}")
print(f"wind charge number at site = {z_site - direct_charge:+.2f}")
print(f"total charge number at site = {z_site:+.3f}")
print(f"total charge number at saddle = {z_saddle:+.3f}")
print(f"site-saddle average = {(z_site + z_saddle) / 2:+.3f}")
print(f"time-averaged charge number = {z_time:+.3f}")
print(f"path-averaged charge number = {z_path:+.3f}")
print(f"work per hop W = {work_ev:.4e} eV")
print(f"W/kT = {bias:.4e}")
print(f"rate ratio minus one = {np.expm1(bias):.4e}")
print(f"D/local diffusivity = {diff_formula:.4e}")
print(f"hopping diffusivity D = {diffusivity:.4e} m^2/s")
print(f"mean hop time = {hop_time * 1e9:.3f} ns")
print(f"drift from path mean = {drift_path * 1e9:.2f} nm/s")
print(f"drift from site force only = {drift_site * 1e9:.2f} nm/s")
print(f"path/site drift ratio = {drift_path / drift_site:.3f}")
print(f"strong test field eEa/kT = {strong:.3f}")
print("ln(forward/backward): solved, path integral, site force")
for label, solved, predicted, site_only in bias_rows:
    print(f"  {label}: {solved:+.5f}, {predicted:+.5f}, {site_only:+.5f}")
print(f"strong-field drift, hops = {drift_hops:.5e} (D_loc/a)")
print(f"strong-field drift, stationary = {drift_strong:.5e} (D_loc/a)")
print(f"D/D_loc from hop time = {diff_hops:.4e}")
print(f"weak test field eEa/kT = {weak:.1e}")
print(f"charge number from weak-field drift = {z_from_drift:+.4f}")
print(f"mean electromigration force/(eE) = {mean_em_force:+.4f}")
print(f"mean restoring force/(eE) = {mean_restoring:+.4f}")
print(f"2D: valley height = {valley_height:.2f} a")
print(f"2D: force gradient = {force_gradient:.1f} per a")
print(f"2D: barrier/kT = {barrier_2d:.1f}")
print(f"2D: relative force, curved path = {curved_mean:.4f}")
print(f"2D: relative force, straight chord = {chord_mean:.4f}")
for width, value in zip(widths, measured_2d):
    print(f"2D: from drift, valley width {width:.2f} a = {value:.4f}")
print("finished without a failed check")
```

Output:

```
site spacing a = 0.25 nm
barrier = 0.50 eV, temperature = 500 K
kT = 0.043087 eV, barrier/kT = 11.605
resistivity = 5.0e-08 ohm m
current density = 1.0e+10 A/m^2
field E = 500.0 V/m
local diffusivity = 1.0e-08 m^2/s
direct charge number = +1.00
wind charge number at site = -4.00
total charge number at site = -3.000
total charge number at saddle = -15.000
site-saddle average = -9.000
time-averaged charge number = -3.858
path-averaged charge number = -10.000
work per hop W = -1.2500e-06 eV
W/kT = -2.9011e-05
rate ratio minus one = -2.9011e-05
D/local diffusivity = 3.1714e-04
hopping diffusivity D = 3.1714e-12 m^2/s
mean hop time = 9.854 ns
drift from path mean = -368.02 nm/s
drift from site force only = -110.41 nm/s
path/site drift ratio = 3.333
strong test field eEa/kT = 0.050
ln(forward/backward): solved, path integral, site force
  example charge: -0.50002, -0.50000, -0.15000
  site force, zero path mean: -0.00000, -0.00000, +0.35000
  no site force, path mean -10: -0.50002, -0.50000, +0.00000
  asymmetric, varying diffusivity: -0.50000, -0.50000, -0.15000
strong-field drift, hops = -1.59973e-04 (D_loc/a)
strong-field drift, stationary = -1.60000e-04 (D_loc/a)
D/D_loc from hop time = 3.1707e-04
weak test field eEa/kT = 1.0e-03
charge number from weak-field drift = -10.0000
mean electromigration force/(eE) = -3.8584
mean restoring force/(eE) = +3.8552
2D: valley height = 0.20 a
2D: force gradient = 5.0 per a
2D: barrier/kT = 6.0
2D: relative force, curved path = 1.5000
2D: relative force, straight chord = 1.0000
2D: from drift, valley width 0.08 a = 1.6195
2D: from drift, valley width 0.04 a = 1.5355
finished without a failed check
```
